# Electron spin polarization from circularly polarized light in GaAs: a program that tests the result

```python
"""Optical spin orientation at the band edge of a cubic semiconductor (GaAs).

Result under test: light with angular momentum +hbar along z creates electron
spin polarization P = (n_up - n_down)/(n_up + n_down) = -1/2 from the J=3/2
valence states, +1 from the split-off J=1/2 states, and 0 from all six states
with equal weights.
Symbols: Eg gap, Delta spin-orbit splitting, g1 g2 g3 Luttinger parameters,
EP Kane energy, hh/lh/so heavy-hole/light-hole/split-off bands.
Energies are in eV, lengths in nm, masses in free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough typical GaAs values at room temperature
Eg, Delta, m_e = 1.42, 0.34, 0.067
g1, g2, g3 = 7.0, 2.1, 2.9
temperature, eps_r = 300.0, 12.9
photon, photon_high = 1.50, 2.00
dwell_ps, spin_life_ps = 30.0, 100.0
hole_density = 5e18        # cm^-3
intensity, absorption = 1.0, 1e4   # W/cm^2, 1/cm

c0 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
kT = const.k * temperature / const.e
# The Kane energy reproduces m_e with a bare free-electron term.
EP = 3 * (1 / m_e - 1) / (2 / Eg + 1 / (Eg + Delta))

# Orbital momentum elements between an s and three p functions on a grid
axis = np.linspace(-5, 5, 41)
xyz = np.meshgrid(axis, axis, axis, indexing="ij")
gauss = np.exp(-sum(q**2 for q in xyz) / 2)
momentum = np.array([[np.sum(gauss * np.gradient(xyz[j] * gauss, axis, axis=i))
                      for j in range(3)] for i in range(3)])
momentum /= momentum[0, 0]
assert np.allclose(momentum, np.eye(3), atol=1e-10)

# Spin-orbit states in the basis (X,Y,Z) times (up,down)
I2 = np.eye(2)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[a, b, c], L[a, c, b] = -1j, 1j
LS = sum(np.kron(L[a], pauli[a] / 2) for a in range(3))
Jz = np.kron(L[2], I2) + np.kron(np.eye(3), pauli[2] / 2)
e_plus = np.array([1, 1j, 0]) / np.sqrt(2)
dipole = np.kron((e_plus @ momentum)[None, :], I2)      # 2 x 6


def spin_matrix(states):
    amplitude = dipole @ states
    return amplitude @ amplitude.conj().T


def rate_spin(rho):
    return np.array([np.trace(rho).real, np.trace(rho @ pauli[2]).real])


# A small Jz term labels the members of each multiplet.
levels, states = np.linalg.eigh(LS + 0.01 * Jz)
strength = np.sum(abs(dipole @ states)**2, axis=0)
assert np.allclose(strength, [2/3, 0, 1, 1/3, 0, 0], atol=1e-10)
so_states, top_states = states[:, :2], states[:, 2:]
rho_so, rho_top = spin_matrix(so_states), spin_matrix(top_states)
assert np.allclose(rho_top, 2/3 * (I2 - pauli[2] / 2), atol=1e-10)
assert np.allclose(rho_so, (I2 + pauli[2]) / 3, atol=1e-10)
top, so = rate_spin(rho_top), rate_spin(rho_so)
P_top, P_so = top[1] / top[0], so[1] / so[0]
P_all = (top + so)[1] / (top + so)[0]
assert abs(P_top + 0.5) < 1e-10 and abs(P_so - 1) < 1e-10
assert abs(P_all) < 1e-10


def valence_orbital(k, A, B, C):
    k = np.asarray(k, float)
    H = C * np.outer(k, k)
    H[np.diag_indices(3)] = A * k**2 + B * (k @ k - k**2)
    return H


def directions(n_cos, n_phi):
    # Mirror and fourfold symmetry reduce the sphere to this sector.
    x, w = np.polynomial.legendre.leggauss(2 * n_cos)
    for cos, weight in zip(x[n_cos:], w[n_cos:]):
        for phi in (np.arange(n_phi) + 0.5) * np.pi / (2 * n_phi):
            sin = np.sqrt(1 - cos**2)
            yield (np.array([sin * np.cos(phi), sin * np.sin(phi), cos]),
                   weight / n_phi)


def top_bands(n, a, b, c):
    """Inverse masses and (rate, spin) for hh and lh along direction n."""
    H = np.kron(valence_orbital(n, -(a + 4*b), -(a - 2*b), -6*c), I2)
    energy, vec = np.linalg.eigh(top_states.conj().T @ H @ top_states)
    full = top_states @ vec
    return [(-energy[s].mean(), rate_spin(spin_matrix(full[:, s])))
            for s in (slice(2, 4), slice(0, 2))]


# Direction-resolved formulas for isotropic bands
g_iso = (2 * g2 + 3 * g3) / 5
for n, _ in directions(3, 2):
    cc = n[2]**2
    hh, lh = top_bands(n, g1, g_iso, g_iso)
    assert np.allclose(hh[1], [(1 + cc) / 2, -cc], atol=1e-9)
    assert np.allclose(lh[1], [(5 - 3*cc) / 6, cc - 2/3], atol=1e-9)
iso = np.zeros((2, 2))
for n, weight in directions(8, 6):
    for band, (_, value) in enumerate(top_bands(n, g1, g_iso, g_iso)):
        iso[band] += weight * value
assert np.allclose(iso, [[2/3, -1/3], [2/3, -1/3]], atol=1e-9)

m_hh, m_lh = 1 / (g1 - 2*g_iso), 1 / (g1 + 2*g_iso)
m_so = 1 / (g1 - EP / 3 * (1 / Eg - 1 / (Eg + Delta)))


# Hole filling in the doped emitter
def hole_occupation(energy, level):
    return 1 / (np.exp((energy - level) / kT) + 1)


def density(level):
    integral = quad(lambda q: 2*q*q*hole_occupation(q*q, level), 0, 1.2)[0]
    dos = sum((m / c0)**1.5 / (2 * np.pi**2) for m in (m_hh, m_lh))
    return dos * integral * 1e21


hole_level = brentq(lambda x: density(x) - hole_density, -0.5, 0.3)
warped = np.zeros((2, 2))
for n, weight in directions(16, 10):
    for band, (inv_mass, value) in enumerate(top_bands(n, g1, g2, g3)):
        reduced = 1 / (1 / m_e + inv_mass)
        hole_energy = (photon - Eg) * reduced * inv_mass
        allowed = 1 - hole_occupation(hole_energy, hole_level)
        warped[band] += weight * reduced**1.5 * allowed * value
P_warped = warped[:, 1] / warped[:, 0]
assert np.allclose(P_warped, -0.5, atol=1e-4)

# Parabolic spectrum: closed formula against direct summation over k
reduced = np.array([1 / (1/m_e + 1/m) for m in (m_hh, m_lh, m_so)])
edges = np.array([Eg, Eg, Eg + Delta])


def joint_density(energy):
    return reduced**1.5 * np.sqrt(np.maximum(energy - edges, 0))


D = joint_density(photon_high)
w_high = 2 * D[2] / (D[0] + D[1])
P_parabolic = -(1 - w_high) / (2 + w_high)
k_grid = np.linspace(0, 3, 60001)
total = np.zeros(2)
for mu, edge, value in zip(reduced, edges, [iso[0], iso[1], so]):
    mismatch = photon_high - edge - c0 * k_grid**2 / mu
    total += value * np.sum(k_grid**2 * np.exp(-(mismatch / 0.003)**2 / 2))
P_sum = total[1] / total[0]
assert abs(P_sum - P_parabolic) < 2e-3   # finite energy width
w_limit = 2 * reduced[2]**1.5 / (reduced[0]**1.5 + reduced[1]**1.5)

# Eight-band model: S,X,Y,Z times spin, with remote-band valence terms
A8, B8, C8 = -(g1 + 4*g2) + EP/Eg, -(g1 - 2*g2), -6*g3 + EP/Eg
kane_P = np.sqrt(EP * c0)
spin8 = np.kron(np.eye(4), pauli[2])


def hamiltonian(k, splitting=Delta):
    orbital = np.zeros((4, 4), complex)
    orbital[0, 0] = Eg + c0 * (k @ k)
    orbital[0, 1:] = 1j * kane_P * k
    orbital[1:, 0] = -1j * kane_P * k
    orbital[1:, 1:] = c0 * valence_orbital(k, A8, B8, C8)
    H = np.kron(orbital, I2)
    H[2:, 2:] += splitting * (2 * LS - np.eye(6)) / 3
    return H


k_test = 0.005
shift = (np.linalg.eigvalsh(hamiltonian(np.array([0, 0, k_test])))
         - np.linalg.eigvalsh(hamiltonian(np.zeros(3)))) / (c0 * k_test**2)
assert np.allclose(shift[[0, 2, 4, 6]],
                   [-1/m_so, -(g1 + 2*g2), -(g1 - 2*g2), 1/m_e], rtol=2e-3)


def eight_band(energy, splitting=Delta):
    """Rows hh, lh, so: absorption rate and electron spin (common units)."""
    result = np.zeros((3, 2))
    for n, weight in directions(8, 6):
        for band, first in enumerate((4, 2, 0)):
            if first == 0 and energy <= Eg + splitting:
                continue

            def gap(k):
                E = np.linalg.eigvalsh(hamiltonian(k * n, splitting))
                return E[6:].mean() - E[first:first + 2].mean()

            k = brentq(lambda q: gap(q) - energy, 1e-4, 2.0)
            step = 1e-3 * k
            slope = (gap(k + step) - gap(k - step)) / (2 * step)
            vec = np.linalg.eigh(hamiltonian(k * n, splitting))[1]
            velocity = np.zeros((8, 8), complex)
            for i in range(2):
                dk = 0.1 * np.eye(3)[i]
                velocity += e_plus[i] * (hamiltonian(k*n + dk, splitting)
                                        - hamiltonian(k*n - dk, splitting)) / 0.2
            cb = vec[:, 6:]
            amp = cb.conj().T @ velocity @ vec[:, first:first + 2]
            rho = amp @ amp.conj().T
            spin = np.trace(rho @ (cb.conj().T @ spin8 @ cb)).real
            result[band] += (weight * k**2 / abs(slope)
                             * np.array([np.trace(rho).real, spin]))
    return result


def polarization(table):
    return table[:, 1].sum() / table[:, 0].sum()


edge_table = eight_band(Eg + 0.001)
P_edge8 = polarization(edge_table)
assert np.allclose(edge_table[:2, 1] / edge_table[:2, 0], -0.5, atol=0.01)
so_edge = eight_band(Eg + Delta + 0.001)[2]
assert abs(so_edge[1] / so_edge[0] - 1) < 0.02
P_no_so = polarization(eight_band(photon, 1e-6))
assert abs(P_no_so) < 1e-3
table_low, table_high = eight_band(photon), eight_band(photon_high)
P_low8, P_high8 = polarization(table_low), polarization(table_high)

# Spin loss averaged over exponentially distributed dwell times
P_emitted = P_top / (1 + dwell_ps / spin_life_ps)
P_time = quad(lambda t: P_top * np.exp(-t/spin_life_ps - t/dwell_ps) / dwell_ps,
              0, np.inf)[0]
assert abs(P_emitted - P_time) < 1e-8

# Sizes of other neglected effects
n_photo = intensity * absorption * dwell_ps * 1e-12 / (photon * const.e)
N_c = 2 * (m_e * kT / (4 * np.pi * c0))**1.5 * 1e21
hole_energies = (photon - Eg) * reduced[:2] / np.array([m_hh, m_lh])
filling = hole_occupation(hole_energies, hole_level)
rydberg = const.value("Rydberg constant times hc in eV")
exciton = rydberg * reduced[0] / eps_r**2 * 1000
tail = np.exp(-(Eg + Delta - photon) / kT)


def wavelength(energy):
    return const.h * const.c / (const.e * energy) * 1e9


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Gap Eg (rough input)", Eg, "eV", ".2f")
show("Spin-orbit splitting Delta (rough input)", Delta, "eV", ".2f")
show("Electron mass (rough input)", m_e, "m0", ".3f")
print(f"Luttinger parameters (rough inputs): {g1}, {g2}, {g3} (dimensionless)")
show("Kane energy fixed by electron mass", EP, "eV", ".2f")
show("Strength hh -3/2 to down", strength[2], "p0^2")
show("Strength lh -1/2 to up", strength[3], "p0^2")
show("Strength so -1/2 to up", strength[0], "p0^2")
show("P from hh and lh at edge", 100*P_top, "%", ".2f")
show("P from split-off alone", 100*P_so, "%", ".2f")
show("Magnitude of P with all six equally weighted", 100*abs(P_all), "%", ".2f")
show("Angular mean rate, hh", iso[0, 0], "p0^2")
show("Angular mean spin, hh", iso[0, 1], "p0^2")
show("Angular mean rate, lh", iso[1, 0], "p0^2")
show("Angular mean spin, lh", iso[1, 1], "p0^2")
show("P of warped hh with hole filling", 100*P_warped[0], "%", ".3f")
show("P of warped lh with hole filling", 100*P_warped[1], "%", ".3f")
show("Spherical hh mass", m_hh, "m0")
show("Spherical lh mass", m_lh, "m0")
show("Split-off mass", m_so, "m0")
show("Working photon energy", photon, "eV", ".2f")
show("Working wavelength", wavelength(photon), "nm", ".1f")
show("Higher photon energy", photon_high, "eV", ".2f")
show("Higher-energy wavelength", wavelength(photon_high), "nm", ".1f")
for name, value in zip(("hh", "lh", "so"), D / D[0]):
    show(f"Joint density at 2.00 eV relative to hh, {name}", value)
show("Split-off weight w at 2.00 eV, parabolic", w_high)
show("P at 2.00 eV, parabolic formula", 100*P_parabolic, "%", ".2f")
show("P at 2.00 eV, direct k summation", 100*P_sum, "%", ".2f")
show("High-energy limit of parabolic w", w_limit)
show("Eight-band P at Eg + 1 meV", 100*P_edge8, "%", ".2f")
show("Eight-band P at 1.50 eV", 100*P_low8, "%", ".2f")
show("Eight-band P at 2.00 eV", 100*P_high8, "%", ".2f")
for name, row in zip(("hh", "lh", "so"), table_high):
    show(f"Eight-band P at 2.00 eV from {name}", 100*row[1]/row[0], "%", ".2f")
show("Eight-band |P| at 1.50 eV, Delta near zero", 100*abs(P_no_so), "%", ".3f")
show("Dwell time (rough input)", dwell_ps, "ps", ".0f")
show("Spin relaxation time (rough input)", spin_life_ps, "ps", ".0f")
show("P after spin relaxation, ideal initial value", 100*P_emitted, "%", ".2f")
show("Temperature", temperature, "K", ".0f")
show("Thermal energy", 1000*kT, "meV", ".2f")
show("Thermal-tail factor to split-off edge at 1.50 eV", tail, "", ".2e")
show("Hole density (rough input)", hole_density, "cm^-3", ".1e")
show("Hole occupation at hh transition, 1.50 eV, spherical parabolic", filling[0])
show("Hole occupation at lh transition, 1.50 eV, spherical parabolic", filling[1])
show("Light intensity", intensity, "W/cm^2", ".1f")
show("Absorption coefficient (rough input)", absorption, "cm^-1", ".1e")
show("Photoelectron density", n_photo, "cm^-3", ".2e")
show("Conduction effective density of states", N_c, "cm^-3", ".2e")
show("Relative permittivity (rough input)", eps_r, "", ".1f")
show("Unscreened hh exciton binding scale", exciton, "meV", ".2f")
print("all tests passed")
```

Output:

```
Gap Eg (rough input): 1.42 eV
Spin-orbit splitting Delta (rough input): 0.34 eV
Electron mass (rough input): 0.067 m0
Luttinger parameters (rough inputs): 7.0, 2.1, 2.9 (dimensionless)
Kane energy fixed by electron mass: 21.13 eV
Strength hh -3/2 to down: 1.0000 p0^2
Strength lh -1/2 to up: 0.3333 p0^2
Strength so -1/2 to up: 0.6667 p0^2
P from hh and lh at edge: -50.00 %
P from split-off alone: 100.00 %
Magnitude of P with all six equally weighted: 0.00 %
Angular mean rate, hh: 0.6667 p0^2
Angular mean spin, hh: -0.3333 p0^2
Angular mean rate, lh: 0.6667 p0^2
Angular mean spin, lh: -0.3333 p0^2
P of warped hh with hole filling: -50.000 %
P of warped lh with hole filling: -50.000 %
Spherical hh mass: 0.5435 m0
Spherical lh mass: 0.0822 m0
Split-off mass: 0.1655 m0
Working photon energy: 1.50 eV
Working wavelength: 826.6 nm
Higher photon energy: 2.00 eV
Higher-energy wavelength: 619.9 nm
Joint density at 2.00 eV relative to hh, hh: 1.0000
Joint density at 2.00 eV relative to hh, lh: 0.4870
Joint density at 2.00 eV relative to hh, so: 0.4599
Split-off weight w at 2.00 eV, parabolic: 0.6186
P at 2.00 eV, parabolic formula: -14.56 %
P at 2.00 eV, direct k summation: -14.56 %
High-energy limit of parabolic w: 0.9617
Eight-band P at Eg + 1 meV: -50.00 %
Eight-band P at 1.50 eV: -49.56 %
Eight-band P at 2.00 eV: -11.35 %
Eight-band P at 2.00 eV from hh: -46.83 %
Eight-band P at 2.00 eV from lh: 7.33 %
Eight-band P at 2.00 eV from so: 96.40 %
Eight-band |P| at 1.50 eV, Delta near zero: 0.000 %
Dwell time (rough input): 30 ps
Spin relaxation time (rough input): 100 ps
P after spin relaxation, ideal initial value: -38.46 %
Temperature: 300 K
Thermal energy: 25.85 meV
Thermal-tail factor to split-off edge at 1.50 eV: 4.29e-05
Hole density (rough input): 5.0e+18 cm^-3
Hole occupation at hh transition, 1.50 eV, spherical parabolic: 0.2828
Hole occupation at lh transition, 1.50 eV, spherical parabolic: 0.1213
Light intensity: 1.0 W/cm^2
Absorption coefficient (rough input): 1.0e+04 cm^-1
Photoelectron density: 1.25e+12 cm^-3
Conduction effective density of states: 4.35e+17 cm^-3
Relative permittivity (rough input): 12.9
Unscreened hh exciton binding scale: 4.88 meV
all tests passed
```
